# Conductance loss peak of a continuum of interface states: a program that tests the result

```python
"""Loss peak of a continuum of MOS interface states.
Result under test: Gp/omega = Cit*ln(1+x^2)/(2x), x = omega*tau, with a single
maximum at x = 1.980 of height 0.402*Cit.
Cit = q^2 * D (D: states per area and energy), tau = 1/(c*n_s), c: capture
coefficient, n_s: surface electron density, f: occupation of a level.
level_energy = (E - E_Fermi)/kT; amplitude = q*(surface signal)/kT.
Areas and lengths are in cm, capacitances in F/cm^2 unless labelled.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# ---------- derived formulas ----------
def loss_formula(x):
    return np.log1p(x * x) / (2 * x)


def capacitance_formula(x):
    return np.arctan(x) / x


u_peak = -2 / lambertw(-2 * np.exp(-2), 0).real
x_peak = np.sqrt(u_peak - 1)
height = x_peak / (1 + x_peak**2)

# ---------- periodic solution of the full nonlinear rate equation ----------
POINTS = 31
theta = 2 * np.pi * np.arange(POINTS) / POINTS
index_gap = np.arange(POINTS)[:, None] - np.arange(POINTS)[None, :]
half_sine = np.sin(np.pi * index_gap / POINTS)
np.fill_diagonal(half_sine, 1.0)
derivative = 0.5 * np.where(index_gap % 2 == 0, 1.0, -1.0) / half_sine
np.fill_diagonal(derivative, 0.0)


def level_response(x, amplitude, level_energy):
    """Fundamental loss and capacitance of each level, from
    x*df/dtheta = exp(amplitude*sin(theta))*(1-f) - exp(level_energy)*f."""
    capture = np.exp(amplitude * np.sin(theta))
    rates = capture[None, :] + np.exp(level_energy)[:, None]
    matrix = x * derivative[None] + rates[:, :, None] * np.eye(POINTS)
    source = np.broadcast_to(capture[None, :, None],
                             (len(level_energy), POINTS, 1))
    occupation = np.linalg.solve(matrix, source)[:, :, 0]
    slope = occupation @ derivative.T
    loss = 2 / amplitude * np.mean(slope * np.sin(theta), axis=1)
    cap = 2 / amplitude * np.mean(slope * np.cos(theta), axis=1)
    return loss, cap


energies = np.arange(-25, 25.01, 0.2)


def continuum_response(x, amplitude):
    loss, cap = level_response(x, amplitude, energies)
    return 0.2 * loss.sum(), 0.2 * cap.sum()


def find_peak(function):
    best = minimize_scalar(lambda s: -function(np.exp(s)), bounds=(-2, 4),
                           method="bounded", options={"xatol": 1e-7})
    return np.exp(best.x), -best.fun


SMALL = 1e-3
for x in (0.2, 1.0, 1.98, 12.0):
    loss, cap = continuum_response(x, SMALL)
    assert abs(loss - loss_formula(x)) < 1e-5
    assert abs(cap - capacitance_formula(x)) < 1e-5
x_rate, height_rate = find_peak(lambda x: continuum_response(x, SMALL)[0])
assert abs(x_rate - x_peak) < 2e-3      # flat maximum limits the location
assert abs(height_rate - height) < 1e-5

# a single level relaxes in the time f0*tau
for f0 in (0.2, 0.5, 0.9):
    loss, cap = level_response(1.7, SMALL, np.array([np.log(1 / f0 - 1)]))
    assert abs(loss[0] / cap[0] - 1.7 * f0) < 1e-5
x_fermi, height_fermi = find_peak(
    lambda x: level_response(x, SMALL, np.array([0.0]))[0][0])
assert abs(x_fermi - 2) < 2e-3
height_fermi_relative = height_fermi / 0.25   # f0*(1-f0) = 1/4 at E_Fermi
assert abs(height_fermi_relative - 0.5) < 1e-5

# only one maximum on a wide grid; area rule for continuum and single time
wide = loss_formula(np.logspace(-4, 5, 4000))
assert np.count_nonzero(np.diff(np.sign(np.diff(wide)))) == 1
area = quad(lambda s: loss_formula(np.exp(s)), -30, 30, limit=300)[0]
area_single = quad(lambda s: 0.5 / np.cosh(s), -30, 30, limit=300)[0]
assert abs(area - np.pi / 2) < 1e-7 and abs(area_single - np.pi / 2) < 1e-7


def half_width_ratio(function, x_top, top):
    low = brentq(lambda x: function(x) - top / 2, 1e-3, x_top)
    high = brentq(lambda x: function(x) - top / 2, x_top, 1e3)
    return high / low


width = half_width_ratio(loss_formula, x_peak, height)
width_single = half_width_ratio(lambda x: x / (1 + x * x), 1.0, 0.5)
assert width > width_single and height < 0.5

# ---------- model capacitor: round, rough values ----------
q, kB = const.e, const.k
eps0 = const.epsilon_0 / 100
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
T = 300.0
doping, bending, oxide_nm = 1e16, 0.25, 10.0
density, cross_section, speed_300 = 1e11, 1e-15, 2e7
band_c, band_v, gap = 3e19, 2e19, 1.12
oxide_cm = oxide_nm * 1e-7
vt = kB * T / q


def surface_state(temp):
    """Surface electrons, holes and capture time at fixed band bending."""
    thermal = kB * temp / q
    electrons = doping * np.exp(-bending / thermal)
    ni2 = band_c * band_v * (temp / 300)**3 * np.exp(-gap / thermal)
    capture_time = 1 / (cross_section * speed_300 * np.sqrt(temp / 300)
                        * electrons)
    return electrons, ni2 / electrons, capture_time


n_s, p_s, tau = surface_state(T)
f_peak = x_peak / (2 * np.pi * tau)
C_it = q * density                    # density per eV: q^2 D = q * D_eV
C_ox = eps_ox / oxide_cm


def surface_field(psi):
    return np.sqrt(2 * q * doping / eps_si
                   * (psi - vt * (1 - np.exp(-psi / vt))))


C_D = q * doping * (1 - np.exp(-bending / vt)) / surface_field(bending)


def depletion_charge(psi):
    energy = quad(lambda s: q * doping * (1 - np.exp(-s / vt)) * 1e4,
                  0, psi, epsabs=1e-13, epsrel=1e-11)[0] / 1e4
    return np.sqrt(2 * eps_si * energy)


C_D_numeric = (depletion_charge(bending + 1e-3)
               - depletion_charge(bending - 1e-3)) / 2e-3
assert abs(C_D_numeric / C_D - 1) < 1e-4

# ---------- terminal circuit and extraction ----------
def terminal(x, loss, cap, c_it, resistance=0.0):
    omega = x / tau
    inner = omega * c_it * loss + 1j * omega * (C_D + c_it * cap)
    return 1 / (1 / (1j * omega * C_ox) + 1 / inner + resistance)


for x in (0.5, 1.98, 8.0):
    omega = x / tau
    Ym = terminal(x, *continuum_response(x, SMALL), C_it)
    Gm, Cm = Ym.real, Ym.imag / omega
    extracted = omega * C_ox**2 * Gm / (Gm**2 + omega**2 * (C_ox - Cm)**2)
    assert abs(extracted / C_it - loss_formula(x)) < 1e-5


def raw_loss(x, c_it):
    Y = terminal(x, loss_formula(x), capacitance_formula(x), c_it)
    return Y.real * tau / x / c_it


x_raw, height_raw = find_peak(lambda x: raw_loss(x, C_it))
x_raw10, height_raw10 = find_peak(lambda x: raw_loss(x, 10 * C_it))
assert x_raw > x_peak + 1e-3 and x_raw10 > x_raw

# ---------- sizes of neglected effects ----------
# random fixed charge at the interface, screened by gate, bulk and states
fixed_charge, cutoff_nm = 1e11, 3.0
depletion_width = eps_si / C_D


def fluctuation_integrand(log_k):
    k = np.exp(log_k)
    stiffness = (eps_ox * k / np.tanh(k * oxide_cm)
                 + eps_si * k / np.tanh(k * depletion_width) + C_it)
    return (q * k / stiffness)**2 * fixed_charge / (2 * np.pi)


spread = np.sqrt(quad(fluctuation_integrand, np.log(10.0),
                      np.log(1 / (cutoff_nm * 1e-7)), epsabs=1e-12)[0])


def fluctuating_loss(x, sigma):
    shift = np.linspace(-8 * sigma, 8 * sigma, 1601)
    weight = np.exp(-shift**2 / (2 * sigma**2))
    return np.sum(weight * loss_formula(x * np.exp(-shift))) / weight.sum()


x_fl, height_fl = find_peak(lambda x: fluctuating_loss(x, spread / vt))
x_fl2, height_fl2 = find_peak(lambda x: fluctuating_loss(x, 2.0))
assert height_fl2 < height_fl < height

signal = 0.025
x_big, height_big = find_peak(
    lambda x: continuum_response(x, signal / vt)[0])

fine = np.arange(-40, 40.001, 0.05)
f_fine = 1 / (1 + np.exp(fine))
weight_fine = 0.05 * np.exp(fine) * f_fine**2


def graded_loss(x, density_slope, capture_slope):
    z = x * f_fine * np.exp(-capture_slope * fine)
    return np.sum(weight_fine * np.exp(density_slope * fine) * z / (1 + z*z))


assert abs(graded_loss(2.0, 0, 0) - loss_formula(2.0)) < 1e-8
grading_eV = 0.2
x_dg, height_dg = find_peak(lambda x: graded_loss(x, vt / grading_eV, 0))
x_cg, height_cg = find_peak(lambda x: graded_loss(x, 0, vt / grading_eV))

# share of the response from levels that exchange faster with holes
n_hot, p_hot, tau_hot = surface_state(400.0)
hole_share, hole_share_hot = p_s / (p_s + n_s), p_hot / (p_hot + n_hot)
grid = np.arange(-30, 30, 1e-3)
occ = 1 / (1 + np.exp(grid))
empty = 1 / (1 + np.exp(-grid))
faster = p_hot / empty > n_hot / occ
assert abs(1e-3 * np.sum((occ * empty)[faster]) - hole_share_hot) < 1e-3

resistance = 0.1
args = (x_peak, height, capacitance_formula(x_peak), C_it)
resistance_error = terminal(*args, resistance).real / terminal(*args).real - 1
oxide_field = eps_si * surface_field(bending) / eps_ox / 1e6
barrier_eV, tunnel_mass = 3.0, 0.5
tunnel_exponent = (2 * oxide_nm * 1e-9 / const.hbar
                   * np.sqrt(2 * tunnel_mass * const.m_e * barrier_eV * q))

# ---------- printed numbers ----------
print(f"peak position omega*tau, closed form: {x_peak:.5f}")
print(f"peak position from rate equation: {x_rate:.4f}")
print(f"peak height / Cit, closed form: {height:.5f}")
print(f"peak height / Cit from rate equation: {height_rate:.5f}")
print(f"Cit / peak height: {1 / height:.4f}")
print(f"level at Fermi energy: peak omega*tau {x_fermi:.3f}, "
      f"height/own capacitance {height_fermi_relative:.4f}")
print(f"area over ln(omega) / Cit: {area:.5f}")
print(f"half-height frequency ratio: continuum {width:.2f}, "
      f"single time {width_single:.2f}")
for x in (0.2, 1.0, 12.0):
    print(f"omega*tau {x:.1f}: loss/Cit {loss_formula(x):.4f}, "
          f"capacitance/Cit {capacitance_formula(x):.4f}")
print(f"temperature: {T:.0f} K, kT/q: {vt * 1e3:.2f} mV")
print(f"doping: {doping:.1e} cm^-3, band bending: {bending:.2f} V")
print(f"oxide thickness: {oxide_nm:.0f} nm")
print(f"relative permittivity: semiconductor {eps_si / eps0:.1f}, "
      f"oxide {eps_ox / eps0:.1f}")
print(f"state density: {density:.1e} cm^-2 eV^-1")
print(f"cross-section: {cross_section:.1e} cm^2, "
      f"thermal speed: {speed_300:.1e} cm/s")
print(f"surface electron density: {n_s:.3e} cm^-3")
print(f"capture time tau: {tau * 1e6:.2f} us")
print(f"peak frequency: {f_peak / 1e3:.3f} kHz")
print(f"Cit: {C_it * 1e9:.3f} nF/cm^2")
print(f"peak of Gp/omega: {height * C_it * 1e9:.3f} nF/cm^2")
print(f"oxide capacitance: {C_ox * 1e9:.1f} nF/cm^2")
print(f"depletion capacitance: {C_D * 1e9:.2f} nF/cm^2")
print(f"raw Gm/omega peak: omega*tau {x_raw:.3f}, "
      f"height/Cit {height_raw:.4f}")
print(f"raw peak, ten times the states: omega*tau {x_raw10:.3f}, "
      f"height/Cit {height_raw10:.4f}")
print(f"fixed charge: {fixed_charge:.1e} cm^-2, cutoff: {cutoff_nm:.0f} nm")
print(f"estimated potential spread: {spread * 1e3:.1f} mV "
      f"= {spread / vt:.2f} kT/q")
print(f"peak with this spread: omega*tau {x_fl:.3f}, height {height_fl:.4f}")
print(f"peak with spread 2 kT/q: omega*tau {x_fl2:.3f}, "
      f"height {height_fl2:.4f}")
print(f"D inferred / true D, spread 2 kT/q: {height_fl2 / height:.3f}")
print(f"surface signal {signal * 1e3:.0f} mV: omega*tau {x_big:.3f}, "
      f"height {height_big:.4f}")
print(f"D rising by e per {grading_eV:.1f} eV: omega*tau {x_dg:.3f}, "
      f"height {height_dg:.4f}")
print(f"c rising by e per {grading_eV:.1f} eV: omega*tau {x_cg:.3f}, "
      f"height {height_cg:.4f}")
print(f"band densities: {band_c:.1e}, {band_v:.1e} cm^-3; gap {gap:.2f} eV")
print(f"hole-dominated share: 300 K {hole_share:.2e}, "
      f"400 K {hole_share_hot:.3f}")
print(f"electron-only peak frequency at 400 K: "
      f"{x_peak / (2 * np.pi * tau_hot) / 1e3:.1f} kHz")
print(f"surface density / band density: {n_s / band_c:.2e}")
print(f"series resistance {resistance:.1f} ohm cm^2: "
      f"relative change of Gm {resistance_error:.2e}")
print(f"oxide field from depletion charge: {oxide_field:.3f} MV/cm")
print(f"tunnel barrier: {barrier_eV:.1f} eV, mass: {tunnel_mass:.1f} m_e")
print(f"tunnelling exponent through oxide: {tunnel_exponent:.0f}")
print("checks complete")
```

It prints:

```
peak position omega*tau, closed form: 1.98029
peak position from rate equation: 1.9803
peak height / Cit, closed form: 0.40237
peak height / Cit from rate equation: 0.40237
Cit / peak height: 2.4853
level at Fermi energy: peak omega*tau 2.000, height/own capacitance 0.5000
area over ln(omega) / Cit: 1.57080
half-height frequency ratio: continuum 28.66, single time 13.93
omega*tau 0.2: loss/Cit 0.0981, capacitance/Cit 0.9870
omega*tau 1.0: loss/Cit 0.3466, capacitance/Cit 0.7854
omega*tau 12.0: loss/Cit 0.2074, capacitance/Cit 0.1240
temperature: 300 K, kT/q: 25.85 mV
doping: 1.0e+16 cm^-3, band bending: 0.25 V
oxide thickness: 10 nm
relative permittivity: semiconductor 11.7, oxide 3.9
state density: 1.0e+11 cm^-2 eV^-1
cross-section: 1.0e-15 cm^2, thermal speed: 2.0e+07 cm/s
surface electron density: 6.312e+11 cm^-3
capture time tau: 79.21 us
peak frequency: 3.979 kHz
Cit: 16.022 nF/cm^2
peak of Gp/omega: 6.447 nF/cm^2
oxide capacitance: 345.3 nF/cm^2
depletion capacitance: 60.84 nF/cm^2
raw Gm/omega peak: omega*tau 2.074, height/Cit 0.2786
raw peak, ten times the states: omega*tau 2.999, height/Cit 0.2013
fixed charge: 1.0e+11 cm^-2, cutoff: 3 nm
estimated potential spread: 21.5 mV = 0.83 kT/q
peak with this spread: omega*tau 2.174, height 0.3437
peak with spread 2 kT/q: omega*tau 2.426, height 0.2370
D inferred / true D, spread 2 kT/q: 0.589
surface signal 25 mV: omega*tau 2.214, height 0.3723
D rising by e per 0.2 eV: omega*tau 2.283, height 0.3927
c rising by e per 0.2 eV: omega*tau 1.832, height 0.3707
band densities: 3.0e+19, 2.0e+19 cm^-3; gap 1.12 eV
hole-dominated share: 300 K 2.30e-04, 400 K 0.180
electron-only peak frequency at 400 K: 51.5 kHz
surface density / band density: 2.10e-08
series resistance 0.1 ohm cm^2: relative change of Gm 1.88e-03
oxide field from depletion charge: 0.079 MV/cm
tunnel barrier: 3.0 eV, mass: 0.5 m_e
tunnelling exponent through oxide: 125
checks complete
```
